## Appendix: Thermal parameters of a pulsed chlorine trifluoride cylinder

### Model and data

A model cylinder delivers ClF₃ vapour from its liquid for intermittent chamber cleans. The molar flow is $\dot n$ during $t_\mathrm{on}$ and zero during $t_\mathrm{off}$. Cylinder and contents share one temperature $T$. The ambient temperature $T_a$, the heat capacity $C$, the thermal conductance to ambient $UA$ and the heat $L$ taken up per mole delivered are constant. The cooling is $\theta=T_a-T$, positive when the cylinder is colder than ambient.

The following values are made up for this exercise and rounded as data are. The coolings are read in the periodic state with a differential sensor.

| Quantity | Value |
|---|---|
| $t_\mathrm{on}$ | 1800 s |
| $t_\mathrm{off}$ | 3600 s |
| $\dot n$ during draw | 0.0017 mol/s |
| Cooling at end of draw, $\theta_1$ | 8.7 K |
| Cooling at end of pause, $\theta_2$ | 4.8 K |
| Standard uncertainty $u$ of each cooling, rounding included | 0.1 K |
| Relative standard uncertainty $r_n$ of $\dot n$ | 2 % |

The heat $L$ is assumed to be 30 kJ/mol, without uncertainty. The errors of the two coolings and the flow are independent.

**Problem.** Find $UA$, $C$ and their standard uncertainties.

### Periodic state

The energy balance during draw is

$$C\dot\theta=L\dot n-UA\,\theta .$$

With $\tau=C/UA$ and $\theta_\infty=L\dot n/UA$, the two phases give

$$\theta_1=\theta_\infty(1-q)+\theta_2q,\qquad \theta_2=\theta_1e^{-t_\mathrm{off}/\tau},\qquad q=e^{-t_\mathrm{on}/\tau}.$$

Eliminating $\theta_2$ yields

$$\theta_1=\frac{L\dot n}{UA}\,\frac{1-e^{-t_\mathrm{on}/\tau}}{1-e^{-(t_\mathrm{on}+t_\mathrm{off})/\tau}} .$$

Since $\theta_2<\theta_1<\theta_\infty$, the cooling rises throughout the draw and falls throughout the pause. The temperature minimum is therefore $T_a-\theta_1$, at the end of the draw. A deviation from the periodic state shrinks by the factor $e^{-(t_\mathrm{on}+t_\mathrm{off})/\tau}<1$ per cycle.

### Inversion

Let $b=\ln(\theta_1/\theta_2)$ and $k=t_\mathrm{on}/t_\mathrm{off}$. The pause gives $\tau=t_\mathrm{off}/b$, so $q=e^{-kb}$. The draw then gives

$$\theta_\infty=\frac{\theta_1-q\theta_2}{1-q},\qquad UA=\frac{L\dot n}{\theta_\infty},\qquad C=UA\,\tau .$$

The data yield $\tau=$ 6050 s and $\theta_\infty=$ 20.0 K.

### Propagation of errors

Differentiating $\theta_\infty(1-q)=\theta_1-q\theta_2$, with $dq=-kq\,(d\theta_1/\theta_1-d\theta_2/\theta_2)$, gives $d\theta_\infty=S_1d\theta_1+S_2d\theta_2$, where

$$S_1=\frac{1-kq(\theta_\infty-\theta_2)/\theta_1}{1-q},\qquad
S_2=\frac{q\,[k(\theta_\infty-\theta_2)/\theta_2-1]}{1-q}.$$

To first order in the errors,

$$\frac{dUA}{UA}=\frac{d\dot n}{\dot n}-\frac{d\theta_\infty}{\theta_\infty},\qquad
\frac{d\tau}{\tau}=-\frac1b\left(\frac{d\theta_1}{\theta_1}-\frac{d\theta_2}{\theta_2}\right).$$

Their sum is $dC/C$. Collecting the coefficients of each independent error before squaring gives the relative standard uncertainties

$$r_{UA}^2=r_n^2+\frac{u^2(S_1^2+S_2^2)}{\theta_\infty^2},$$

$$r_C^2=r_n^2+u^2\left[\left(\frac{S_1}{\theta_\infty}+\frac1{b\theta_1}\right)^2+\left(\frac{S_2}{\theta_\infty}-\frac1{b\theta_2}\right)^2\right].$$

Here $S_1=$ 1.37 and $S_2=$ 1.67.

### Result

| Parameter | Value | Standard uncertainty |
|---|---|---|
| $UA$ | 2.55 W/K | 0.058 W/K |
| $C$ | 15.5 kJ/K | 0.66 kJ/K |

The relative uncertainty of $C$ is 4.2 %. Adding those of $UA$ and $\tau$ in quadrature would give 4.6 %, which is too large: both parameters use the same coolings, and their errors have negative covariance because $S_1/\theta_1<S_2/\theta_2$. Both inferred parameters belong to the model and scale in proportion to the assumed $L$.